**Rows of the out-of-plane angle and the linear-bend pair**

The program examines the derivatives of the out-of-plane angle \(\theta\) and of the pair \(L_k=w_k\cdot(u+v)\), where \(u,v\) are the bond directions from the middle atom of a chain and \(w_k\) are transverse references. It asserts that the analytic rows agree with finite differences; for \(\theta\) the largest deviation over 60 random shapes is 2.8e-11 rad/Å. It also asserts that the ordinary bend angle has opposite one-sided slopes at linearity, while a sample smooth invariant function has no transverse slope. When a fourth atom supplies the reference, the rows equal the frozen ones for a straight chain and, for a bent one, the row of the fourth atom takes its predicted nonzero value. The bending quantum from the rows, 0.04866 eV, agrees with that from a Cartesian Hessian of a rotation-invariant energy. For a straight chain along the reference axis, turning \(w_1,w_2\) about that axis leaves a Newton step unchanged if the two force constants are equal, and changes it for fixed constants of 3 and 2 eV/rad². The output also shows a chain bent by 40° for which both \(L_k\) vanish, because a turn by 90° has brought \(u+v\) onto the reference axis.

## Check in Python

```python
"""
Result under test: analytic B-matrix rows (derivatives of internal coordinates
with respect to atomic positions) of
  theta : out-of-plane angle of bond 0-1 against the plane of bonds 0-2, 0-3,
          sin(theta) = e1.(e2 x e3)/sin(phi), phi = angle between e2 and e3;
  L1,L2 : linear-bend pair of a chain A-B-C, L_k = w_k.(u+v), where u, v are
          unit vectors from B to A and C, and w_1, w_2 are reference directions
          perpendicular to a reference axis (here z).
Also tested: when the choice of w_1, w_2 affects physical results.
Lengths in angstrom, energies in eV, angles in radians unless labelled.
"""
import numpy as np
from scipy import constants as sc
from scipy.spatial.transform import Rotation

X, Y, Z = np.eye(3)
deg = np.pi / 180


def unit(a):
    return a / np.linalg.norm(a)


def gradient(f, x, h=1e-3):
    """Fourth-order central finite differences."""
    g = np.zeros_like(x)
    for i in np.ndindex(x.shape):
        d = np.zeros_like(x)
        d[i] = h
        g[i] = (8 * (f(x + d) - f(x - d)) - f(x + 2 * d) + f(x - 2 * d)) / (12 * h)
    return g


# ---------------- out-of-plane angle ----------------
def oop_angle(x):
    b1, b2, b3 = x[1:] - x[0]
    n = unit(np.cross(b2, b3))
    return np.arctan2(b1 @ n, np.linalg.norm(np.cross(b1, n)))


def oop_parts(x):
    b = x[1:] - x[0]
    r = np.linalg.norm(b, axis=1)
    e1, e2, e3 = b / r[:, None]
    c = e2 @ e3
    s = np.sqrt(1 - c * c)
    st = e1 @ np.cross(e2, e3) / s
    return r, e1, e2, e3, c, s, st, np.sqrt(1 - st * st)


def oop_rows(x):
    r, e1, e2, e3, c, s, st, ct = oop_parts(x)
    t = st / ct
    s1 = (np.cross(e2, e3) / (ct * s) - t * e1) / r[0]
    s2 = (np.cross(e3, e1) / (ct * s) - t * (e2 - c * e3) / s**2) / r[1]
    s3 = (np.cross(e1, e2) / (ct * s) - t * (e3 - c * e2) / s**2) / r[2]
    return np.array([-(s1 + s2 + s3), s1, s2, s3])


def oop_compact_23(x):
    r, e1, e2, e3, c, s, st, ct = oop_parts(x)
    n = np.cross(e2, e3) / s
    return np.array([n * (n @ np.cross(e3, e1)) / (r[1] * ct * s),
                     n * (n @ np.cross(e1, e2)) / (r[2] * ct * s)])


def pyramid(phi, theta, azimuth=230 * deg):
    e1 = np.array([np.cos(theta) * np.cos(azimuth),
                   np.cos(theta) * np.sin(azimuth), np.sin(theta)])
    return np.array([0 * X, 1.0 * e1, 1.2 * X,
                     1.5 * np.array([np.cos(phi), np.sin(phi), 0])])


rng = np.random.default_rng(4)
count, oop_error = 0, 0.0
while count < 60:
    x = rng.normal(size=(4, 3)) * 1.2
    r, _, _, _, _, s, _, ct = oop_parts(x)
    if r.min() < 0.7 or s < 0.4 or ct < 0.4:
        continue
    numeric = gradient(oop_angle, x)
    oop_error = max(oop_error, abs(numeric - oop_rows(x)).max())
    assert np.allclose(numeric[2:], oop_compact_23(x), atol=1e-7)
    assert abs(np.linalg.norm(numeric[1]) * r[0] - 1) < 1e-7
    assert abs(np.cross(x, oop_rows(x)).sum(axis=0)).max() < 1e-10
    count += 1
assert oop_error < 1e-7

xp = pyramid(110 * deg, 25 * deg)
rows_p = oop_rows(xp)
print("OUT-OF-PLANE: bonds 1.0, 1.2, 1.5 angstrom" if np.allclose(
    oop_parts(xp)[0], [1.0, 1.2, 1.5]) else "geometry fault")
print(f"phi = {np.arccos(oop_parts(xp)[4])/deg:.1f} deg, theta = {oop_angle(xp)/deg:.1f} deg")
for i in (1, 2, 3, 0):
    print(f"row of atom {i} (rad/angstrom):", " ".join(f"{c + 0.0:8.4f}" for c in rows_p[i]))
print(f"largest error, {count} random shapes: {oop_error:.1e} rad/angstrom")
for p in (110, 170, 179):
    length = np.linalg.norm(oop_rows(pyramid(p * deg, 25 * deg))[2])
    print(f"length of row 2 at phi = {p} deg: {length:.3f} rad/angstrom")

# ---------------- linear-bend pair ----------------
rA, rC = 1.2, 1.6
masses = np.array([10.0, 20.0, 30.0])
k_bend = 3.0


def chain(bend, azimuth=0.0):
    """Atoms A, B, C; bend = pi minus the bond angle; axis along z."""
    t = np.array([np.cos(azimuth), np.sin(azimuth), 0])
    u = np.cos(bend / 2) * Z + np.sin(bend / 2) * t
    v = -np.cos(bend / 2) * Z + np.sin(bend / 2) * t
    return np.array([rA * u, 0 * X, rC * v])


def bond_units(x):
    return unit(x[0] - x[1]), unit(x[2] - x[1])


def deflection(x):
    u, v = bond_units(x)
    return u + v


def bend_defect(x):
    u, v = bond_units(x)
    return np.pi - np.arctan2(np.linalg.norm(np.cross(u, v)), u @ v)


def linear_row(x, w):
    u, v = bond_units(x)
    sA = (w - u * (u @ w)) / np.linalg.norm(x[0] - x[1])
    sC = (w - v * (v @ w)) / np.linalg.norm(x[2] - x[1])
    return np.array([sA, -sA - sC, sC])


def references(alpha):
    w1 = np.cos(alpha) * X + np.sin(alpha) * Y
    return w1, np.cross(Z, w1)


def pair(x, alpha=0.0):
    return np.array([w @ deflection(x) for w in references(alpha)])


def pair_rows(x, alpha=0.0):
    return np.array([linear_row(x, w).ravel() for w in references(alpha)])


straight = chain(0.0)
bent = chain(10 * deg, 30 * deg)
for geometry in (straight, bent, bent + 0.1 * rng.normal(size=(3, 3))):
    for w in (X, Y):
        numeric = gradient(lambda y: w @ deflection(y), geometry)
        assert np.allclose(numeric, linear_row(geometry, w), atol=1e-8)
        torque = np.cross(geometry, numeric).sum(axis=0)
        assert np.allclose(torque, np.cross(deflection(geometry), w), atol=1e-8)

print("LINEAR BEND: bonds", rA, rC, "angstrom; w1 = x, w2 = y")
for name, row in zip("ABC", linear_row(straight, X)):
    print(f"L1 row, atom {name}, x component: {row[0]:.4f} rad/angstrom")

# One-sided slopes distinguish a cone from a smooth invariant function.
h = 1e-5
shift = np.zeros((3, 3))
shift[0, 0] = h
slope_plus = (bend_defect(straight + shift) - bend_defect(straight)) / h
slope_minus = (bend_defect(straight) - bend_defect(straight - shift)) / h
assert abs(slope_plus - 1 / rA) < 1e-4 and abs(slope_minus + 1 / rA) < 1e-4


def smooth_invariant(x):
    a, b, c = (np.linalg.norm(x[i] - x[j]) for i, j in ((0, 1), (1, 2), (0, 2)))
    return np.sin(a) + b * c**2 + a * b * c


for atom in range(3):
    for axis in range(2):
        d = np.zeros((3, 3))
        d[atom, axis] = h
        assert abs(smooth_invariant(straight + d) - smooth_invariant(straight)) / h < 1e-3
print(f"slopes of pi - angle, A moved to +x, from -x: {slope_plus:.4f}, {slope_minus:.4f} rad/angstrom")

# Number of independent rigid rotations recorded by the pair.
def rotation_response(x):
    turns = np.array([np.cross(axis, x).ravel() for axis in np.eye(3)]).T
    return np.linalg.matrix_rank(pair_rows(x) @ turns, tol=1e-10)


rank_straight, rank_bent = rotation_response(straight), rotation_response(bent)
assert (rank_straight, rank_bent) == (0, 1)
print("rigid rotations seen by pair, straight and bent:", rank_straight, rank_bent)

spun = bent @ Rotation.from_rotvec(20 * deg * Z).as_matrix().T
tilted = bent @ Rotation.from_rotvec(20 * deg * Y).as_matrix().T
for g in (bent, spun, tilted):
    expected = 2 - 2 * np.cos(bend_defect(g)) - (Z @ deflection(g))**2
    assert abs(pair(g) @ pair(g) - expected) < 1e-12
assert abs(np.linalg.norm(pair(spun)) - np.linalg.norm(pair(bent))) < 1e-12
assert abs(pair(spun) - pair(bent)).max() > 0.01
print(f"bend of bent chain: {bend_defect(bent)/deg:.1f} deg, azimuth 30 deg")
for label, g in (("as built", bent), ("spun 20 deg about z", spun),
                 ("tilted 20 deg about y", tilted)):
    q = pair(g)
    print(f"{label}: L1 {q[0]:.4f}, L2 {q[1]:.4f}, norm {np.linalg.norm(q):.4f} rad")
q = pair(bent, 30 * deg)
print(f"atoms still, w turned 30 deg: L1 {q[0]:.4f}, L2 {abs(q[1]):.4f} rad")
torque = np.cross(bent, linear_row(bent, X)).sum(axis=0)
print(f"torque along z for 1 eV/rad on L1: {torque[2]:.4f} eV/rad")

# A chain turned by 90 degrees can have L1 = L2 = 0 without being straight.
turned = chain(40 * deg) @ Rotation.from_rotvec(-90 * deg * Y).as_matrix().T
assert abs(pair(turned)).max() < 1e-12 and bend_defect(turned) > 0.5
print(f"turned 90 deg: L1 = L2 = 0 at a bend of {bend_defect(turned)/deg:.1f} deg")

# ---------------- reference direction supplied by a fourth atom ----------------
position_D = np.array([2.0, 0.0, 0.5])


def molecular_pair(x):
    u, v = bond_units(x)
    n = unit(u - v)
    d = x[3] - x[1]
    w1 = unit(d - n * (n @ d))
    return np.array([w1 @ (u + v), np.cross(n, w1) @ (u + v)])


straight4, bent4 = np.vstack([straight, position_D]), np.vstack([bent, position_D])
rho = np.linalg.norm(np.cross(position_D, Z))
L = pair(bent)
D_expected = [L[1] * Y / rho, -L[0] * Y / rho]
D_rows = []
for k, w in enumerate((X, Y)):
    at_line = gradient(lambda y: molecular_pair(y)[k], straight4)
    assert np.allclose(at_line[:3], linear_row(straight, w), atol=1e-8)
    assert abs(at_line[3]).max() < 1e-8
    D_rows.append(gradient(lambda y: molecular_pair(y)[k], bent4)[3])
    assert np.allclose(D_rows[k], D_expected[k], atol=1e-8)
turn = Rotation.from_rotvec([0.3, -0.5, 0.8]).as_matrix()
assert np.allclose(molecular_pair(bent4 @ turn.T), molecular_pair(bent4), atol=1e-12)
print(f"atom D at distance {rho:.1f} angstrom from the axis")
print(f"bent: dL1/dyD {D_rows[0][1]:.4f}, dL2/dyD {D_rows[1][1]:.4f} rad/angstrom")


def mixed_second(f, x, i, j, h=1e-3):
    a, b = np.zeros_like(x), np.zeros_like(x)
    a[i], b[j] = h, h
    return (f(x + a + b) - f(x + a - b) - f(x - a + b) + f(x - a - b)) / (4 * h * h)


second = mixed_second(lambda y: molecular_pair(y)[1], straight4, (0, 0), (3, 1))
# Second-order differences carry a truncation error of order 1e-6 here.
assert abs(second + 1 / (rA * rho)) < 1e-5
print(f"straight: d2 L2/(dxA dyD) = {second:.4f} rad/angstrom^2, frozen w gives 0")

# ---------------- isolated molecule: energy, gradient, bending quantum ----------------
def energy(x):
    u, v = bond_units(x)
    return k_bend * (1 + u @ v)


u, v = bond_units(bent)
stretches = np.array([np.array([u, -u, 0 * u]).ravel(), np.array([0 * v, -v, v]).ravel()])
all_rows = np.vstack([stretches, pair_rows(bent)])
g_cart = gradient(energy, bent).ravel()
g_int = np.linalg.lstsq(all_rows.T, g_cart, rcond=None)[0]
assert np.allclose(all_rows.T @ g_int, g_cart, atol=1e-8)
assert np.allclose(g_int, [0, 0, *(k_bend * pair(bent))], atol=1e-8)
print(f"bend gradient of bent chain: {g_int[2]:.4f}, {g_int[3]:.4f} eV/rad")

indices = list(np.ndindex(3, 3))
hessian = np.array([[mixed_second(energy, straight, i, j, 1e-4) for j in indices]
                    for i in indices])
for alpha in (0.0, 30 * deg):
    B = pair_rows(straight, alpha)
    # Tolerance covers finite-difference truncation and rounding near 1e-6.
    assert np.allclose(hessian, k_bend * B.T @ B, atol=1e-5)

m = np.repeat(masses, 3)
B = pair_rows(straight)
G = (B / m) @ B.T
assert abs(G[0, 1]) < 1e-12 and abs(G[0, 0] - G[1, 1]) < 1e-12
to_quantum = sc.hbar * np.sqrt(sc.e / sc.atomic_mass) / sc.angstrom / sc.e
quantum_rows = to_quantum * np.sqrt(k_bend * G[0, 0])
eigen = np.linalg.eigvalsh(hessian / np.sqrt(np.outer(m, m)))
quanta_cart = to_quantum * np.sqrt(eigen[-2:])
assert np.allclose(quanta_cart, quantum_rows, rtol=1e-5)
assert abs(eigen[:-2]).max() < 1e-5
print("masses A, B, C:", *masses, "u; bend constant", k_bend, "eV/rad^2")
print(f"G element of each bend: {G[0, 0]:.5f} rad^2/(u angstrom^2)")
print(f"bending quantum from rows: {quantum_rows:.5f} eV")
print(f"from Cartesian Hessian: {quanta_cart[0]:.5f}, {quanta_cart[1]:.5f} eV")
print(f"same quantum: {quantum_rows * sc.e / (sc.h * sc.c) / 100:.1f} cm^-1")

# ---------------- Newton step under an outside transverse gradient ----------------
g_out = 0.03
outside_gradient = g_out * linear_row(straight, X).ravel()


def newton_deflection(alpha, k1, k2):
    rows = pair_rows(straight, alpha)
    g = np.linalg.pinv(rows.T) @ outside_gradient
    dx = np.linalg.pinv(rows) @ (-g / np.array([k1, k2]))
    return deflection(straight + dx.reshape(3, 3))[:2]


print(f"Newton step, outside gradient {g_out} eV/rad along x")
steps = {}
for k1, k2 in ((3.0, 3.0), (3.0, 2.0)):
    for a in (0, 30):
        d = newton_deflection(a * deg, k1, k2)
        c, s = np.cos(a * deg), np.sin(a * deg)
        formula = -g_out * np.array([c * c / k1 + s * s / k2, s * c * (1 / k1 - 1 / k2)])
        # The comparison omits terms cubic in the small step.
        assert np.allclose(d, formula, atol=1e-6)
        steps[k2, a] = d
        shown = np.where(abs(d) < 1e-10, 0.0, d)
        print(f"k = {k1}, {k2} eV/rad^2, w at {a} deg: x {shown[0]:.5f}, y {shown[1]:.5f} rad")
assert np.allclose(steps[3.0, 0], steps[3.0, 30], atol=1e-12)
assert np.linalg.norm(steps[2.0, 0] - steps[2.0, 30]) > 1e-3

print("no test failed")
```

Printed output:

```
OUT-OF-PLANE: bonds 1.0, 1.2, 1.5 angstrom
phi = 110.0 deg, theta = 25.0 deg
row of atom 1 (rad/angstrom):   0.2717   0.3237   0.9063
row of atom 2 (rad/angstrom):   0.0000  -0.0000   0.7680
row of atom 3 (rad/angstrom):   0.0000   0.0000   0.5435
row of atom 0 (rad/angstrom):  -0.2717  -0.3237  -2.2178
largest error, 60 random shapes: 2.8e-11 rad/angstrom
length of row 2 at phi = 110 deg: 0.768 rad/angstrom
length of row 2 at phi = 170 deg: 4.156 rad/angstrom
length of row 2 at phi = 179 deg: 37.108 rad/angstrom
LINEAR BEND: bonds 1.2 1.6 angstrom; w1 = x, w2 = y
L1 row, atom A, x component: 0.8333 rad/angstrom
L1 row, atom B, x component: -1.4583 rad/angstrom
L1 row, atom C, x component: 0.6250 rad/angstrom
slopes of pi - angle, A moved to +x, from -x: 0.8333, -0.8333 rad/angstrom
rigid rotations seen by pair, straight and bent: 0 1
bend of bent chain: 10.0 deg, azimuth 30 deg
as built: L1 0.1510, L2 0.0872, norm 0.1743 rad
spun 20 deg about z: L1 0.1120, L2 0.1335, norm 0.1743 rad
tilted 20 deg about y: L1 0.1419, L2 0.0872, norm 0.1665 rad
atoms still, w turned 30 deg: L1 0.1743, L2 0.0000 rad
torque along z for 1 eV/rad on L1: -0.0872 eV/rad
turned 90 deg: L1 = L2 = 0 at a bend of 40.0 deg
atom D at distance 2.0 angstrom from the axis
bent: dL1/dyD 0.0436, dL2/dyD -0.0755 rad/angstrom
straight: d2 L2/(dxA dyD) = -0.4167 rad/angstrom^2, frozen w gives 0
bend gradient of bent chain: 0.4529, 0.2615 eV/rad
masses A, B, C: 10.0 20.0 30.0 u; bend constant 3.0 eV/rad^2
G element of each bend: 0.18880 rad^2/(u angstrom^2)
bending quantum from rows: 0.04866 eV
from Cartesian Hessian: 0.04866, 0.04866 eV
same quantum: 392.5 cm^-1
Newton step, outside gradient 0.03 eV/rad along x
k = 3.0, 3.0 eV/rad^2, w at 0 deg: x -0.01000, y 0.00000 rad
k = 3.0, 3.0 eV/rad^2, w at 30 deg: x -0.01000, y 0.00000 rad
k = 3.0, 2.0 eV/rad^2, w at 0 deg: x -0.01000, y 0.00000 rad
k = 3.0, 2.0 eV/rad^2, w at 30 deg: x -0.01125, y 0.00217 rad
no test failed
```
